\section*{Programming a rectangular interferometer mesh from any unitary matrix}

\section{The problem}

A programmable photonic chip has heaters, and an experiment asks for a matrix. If each interferometer is set to reproduce one matrix element, a later interferometer that acts on one of the same modes can spoil that element. Matching output powers is not enough either: two matrices with equal moduli but different phases can give different interference when light enters several inputs. What is needed is an order of operations in which every finished step stays finished.

Let the $N\times N$ unitary $U$ map input amplitudes to output amplitudes. The modes are lossless, have one polarization, and are numbered from 1. In a product of matrices, light meets the rightmost factor first. The goal is to write $U$ as $N(N-1)/2$ Mach--Zehnder blocks followed by $N$ output phases.

\section{One block and two nulling rules}

A block acts on modes $m,m+1$. Light meets a phase $\phi$ on the upper input, a 50:50 coupler, a phase $\theta$ on the upper inner arm, and a second coupler. With
\[
B=\frac1{\sqrt2}\begin{pmatrix}1&i\\ i&1\end{pmatrix},\qquad
B\begin{pmatrix}e^{i\theta}&0\\0&1\end{pmatrix}B
=\frac12\begin{pmatrix}e^{i\theta}-1&i(e^{i\theta}+1)\\ i(e^{i\theta}+1)&1-e^{i\theta}\end{pmatrix},
\]
use $e^{i\theta}-1=2ie^{i\theta/2}s$ and $e^{i\theta}+1=2e^{i\theta/2}c$, where $s=\sin(\theta/2)$ and $c=\cos(\theta/2)$. The input phase multiplies the first column, so
\begin{equation}
T(\theta,\phi)=ie^{i\theta/2}\begin{pmatrix}e^{i\phi}s&c\\ e^{i\phi}c&-s\end{pmatrix}.
\label{T}
\end{equation}
At $\theta=0$ the light crosses over; at $\theta=\pi$ it stays in its mode (the bar state).

\textbf{Right rule.} Multiplying $U$ by $T^\dagger$ on the right mixes two columns. A row pair $(a,b)$ acquires the first element
\[
-ie^{-i\theta/2}(ae^{-i\phi}s+bc).
\]
It vanishes if $ae^{-i\phi}s=-bc$. Throughout, the nulling rules take $0\le\theta\le\pi$, so that $s$ and $c$ are not negative. Equal moduli then require $\tan(\theta/2)=|b|/|a|$; equal phases require
\begin{equation}
\theta=2\arctan\frac{|b|}{|a|},\qquad \phi=\arg(-ab^*).
\label{right}
\end{equation}

\textbf{Left rule.} Multiplying by $T$ on the left mixes two rows. A column pair, $x$ above $y$, acquires the lower element $ie^{i\theta/2}(e^{i\phi}cx-sy)$, which vanishes if
\begin{equation}
\theta=2\arctan\frac{|x|}{|y|},\qquad \phi=\arg(yx^*).
\label{left}
\end{equation}
A zero denominator means $\theta=\pi$. If one element is zero, $\phi$ is free and is set to 0; if both are, the bar state is chosen.

\section{Three modes by hand}

Take the three-mode Fourier matrix, with $\omega=e^{2\pi i/3}$:
\[
U=\frac1{\sqrt3}\begin{pmatrix}1&1&1\\1&\omega&\omega^2\\1&\omega^2&\omega\end{pmatrix}.
\]

\textbf{Null (3,1) from the right.} Here $a=1/\sqrt3$ and $b=\omega^2/\sqrt3$, so $\theta=\pi/2$ and $\phi=\pi+2\pi/3=5\pi/3$. Put $\kappa=-ie^{-i\pi/4}=e^{-3\pi i/4}$. Since $e^{-i\phi}=-\omega^2$, a row pair $(u_1,u_2)$ becomes $\frac{\kappa}{\sqrt2}(-\omega^2u_1+u_2,\,-\omega^2u_1-u_2)$. With $1-\omega^2=\sqrt3e^{i\pi/6}$, $\omega-\omega^2=i\sqrt3$ and $1+\omega+\omega^2=0$, the matrix is now
\[
\begin{pmatrix}
\kappa e^{i\pi/6}/\sqrt2&\kappa\omega/\sqrt6&1/\sqrt3\\
i\kappa/\sqrt2&\kappa/\sqrt6&\omega^2/\sqrt3\\
0&-2\kappa\omega^2/\sqrt6&\omega/\sqrt3
\end{pmatrix}.
\]

\textbf{Null (2,1) from the left}, mixing rows 1 and 2. The moduli are equal, so $\theta=\pi/2$, and $\phi=\pi/2-\pi/6=\pi/3$. The prefactor of $T$ is $ie^{i\pi/4}=\kappa^*$, which cancels $\kappa$. Using $e^{i\pi/3}=-\omega^2$, the result is
\[
\begin{pmatrix}
i&0&0\\
0&-1/\sqrt3&\sqrt{2/3}\,\kappa^*e^{i\pi/3}\\
0&\sqrt{2/3}\,\kappa e^{i\pi/3}&\omega/\sqrt3
\end{pmatrix}.
\]

\textbf{Null (3,2) from the left}, mixing rows 2 and 3. Now $\theta=\gamma$ with $\tan(\gamma/2)=1/\sqrt2$, hence $s=1/\sqrt3$, $c=\sqrt{2/3}$, and $\phi=-3\pi/4+\pi/3+\pi=7\pi/12$. The surviving diagonal elements are
\begin{align*}
ie^{i\gamma/2}(e^{i\phi}sx+cy)&=-ie^{i\gamma/2}e^{7\pi i/12}\left(\tfrac13+\tfrac23\right)=e^{i(\gamma/2+\pi/12)},\\
ie^{i\gamma/2}\left(\tfrac23e^{5\pi i/3}-\tfrac13e^{2\pi i/3}\right)&=ie^{i\gamma/2}e^{5\pi i/3}=e^{i(\gamma/2+\pi/6)}.
\end{align*}
So $D$ has phases $(\pi/2,\ \gamma/2+\pi/12,\ \gamma/2+\pi/6)$, and $L_2L_1UR^\dagger=D$, or $U=L_1^\dagger L_2^\dagger DR$. Here $R$ is the first block, and $L_1,L_2$ are the two left ones.

\section{Moving the phases to the output}

The inverse blocks $L^\dagger$ have their phases on the wrong side, and $D$ sits in the middle. Both defects are cured by finding $\alpha',\beta',\phi'$ such that
\[
T^\dagger(\theta,\phi)\,\mathrm{diag}(e^{i\alpha},e^{i\beta})
=\mathrm{diag}(e^{i\alpha'},e^{i\beta'})\,T(\theta,\phi').
\]
The moduli agree already. The prefactors have phases $-(\theta+\pi)/2$ on the left and $+(\theta+\pi)/2$ on the right. Comparing elements (1,2), (2,2) and (1,1), modulo $2\pi$, gives
\begin{equation}
\alpha'=\beta-\phi-\theta+\pi,\quad \beta'=\beta-\theta+\pi,\quad \phi'=\alpha-\beta.
\label{move}
\end{equation}
Element (2,1) requires $\beta'+\phi'=\alpha-\theta+\pi$, which these values satisfy.

In the three-mode case, move $D$ through $L_2^\dagger$ first: $\phi'=-\pi/12$, and modes 2 and 3 get phases $-\gamma/2+7\pi/12$ and $-\gamma/2+7\pi/6$. Then $L_1^\dagger$ gives $\phi'=\gamma/2-\pi/12$. The final mesh is
\[
U=D'\,T_{12}\!\left(\tfrac\pi2,\tfrac\gamma2-\tfrac\pi{12}\right)T_{23}\!\left(\gamma,-\tfrac\pi{12}\right)T_{12}\!\left(\tfrac\pi2,\tfrac{5\pi}3\right),
\]
with output phases $-\gamma/2+(3\pi/4,\ 13\pi/12,\ 7\pi/6)$.

Reconstruction can be followed for light in input 3. It misses the first block and leaves the second as $ie^{i\gamma/2}(\sqrt{2/3},-1/\sqrt3)$ in modes 2 and 3. The last block splits the mode-2 part into $\kappa^*ie^{i\gamma/2}(1,-1)/\sqrt3$. After the output phases, the three total phases are
\[
\tfrac{3\pi}4+\tfrac\pi2+\tfrac{3\pi}4=2\pi,\quad
\tfrac{3\pi}4+\tfrac{3\pi}2+\tfrac{13\pi}{12}=\tfrac{10\pi}3,\quad
\tfrac{3\pi}2+\tfrac{7\pi}6=\tfrac{8\pi}3 .
\]
These give $(1,\omega^2,\omega)/\sqrt3$, the third column of $U$.

\section{The general algorithm}

\begin{enumerate}
\item For $d=1,\dots,N-1$, null the elements with row minus column equal to $N-d$. For odd $d$ start at the bottom, go up, and use (\ref{right}) on columns $k,k+1$ to null $(r,k)$. For even $d$ start at the top, go down, and use (\ref{left}) on rows $r-1,r$.
\item Read the phases of the remaining diagonal $D$.
\item Move $D$ outward with (\ref{move}) through the left blocks, the last one found first.
\end{enumerate}

\textbf{Why zeros survive.} In a right step at $(r,k)$, the elements below row $r$ in column $k$ belong to earlier diagonals. Those in column $k+1$ belong to earlier diagonals or, for $(r+1,k+1)$, to the preceding step. All are zero, and mixing zeros gives zero. In a left step the same holds for rows $r-1$ and $r$ to the left of column $k$. At the end the matrix is upper triangular and unitary. Its first column has a single element, of modulus one, so the rest of the first row vanishes; repeating this for each later row shows that it is diagonal.

\textbf{Why the mesh is rectangular.} Put a right block on mode pair $m$ in column $q=d+1-m$ of the chip, and a left block in column $q=2N-d-m$. Then $m+q$ is even. Right blocks have $m+q=d+1\le N$, and left blocks have $m+q=2N-d\ge N+1$, so each brickwork site with $1\le m\le N-1$, $1\le q\le N$ is filled once.

The order of light must agree with $q$ whenever two blocks share a mode, that is, when their $m$ differ by at most 1. Within one diagonal, successive right blocks have $m$ falling and $q$ rising; left blocks, met in reverse order, do the same. Between diagonals of the same parity $d$ changes by at least 2, which outweighs a change of 1 in $m$. A left block has $q\ge N+1-m'\ge N-m$, while a right block has $q\le N-m$; equality would need $m'=m+1$ in the same column, which parity forbids. The left block is therefore later.

The depth is $N$ columns for $N\ge3$. For $N=2$ there is one block in one column. Right steps alone, row by row from the bottom, need the same number of blocks, but each row's chain starts two columns after the previous one. The last chain is a single block in column $1+2(N-2)=2N-3$.

\section{What reconstruction verifies}

There are $N(N-1)$ block settings and $N$ output phases, $N^2$ in all, as many as the real parameters of a unitary. Are they unique? Suppose every $\theta$ lies strictly between 0 and $\pi$. Relation (\ref{move}) can be inverted, so start from $D$ and undo the nulling steps. Undoing a right step turns $(0,v)$ into $ve^{i\theta/2}i(e^{i\phi}c,-s)$; undoing a left step turns the column $(v,0)$ into $-ie^{-i\theta/2}v(e^{-i\phi}s,c)$. Both elements are nonzero if $v$ is. The pivot $v$ lies on the next diagonal towards the centre. Undoing the current diagonal has not yet touched it, and it was filled with a nonzero value before, or belongs to $D$. Thus every nulling of $U$ meets a nonzero pair, whose equation has one solution in this range: the original $\theta$, with $\phi$ fixed modulo $2\pi$. Outside the range there are others, because $T(2\pi-\theta,\phi+\pi)=e^{-i\theta}\,\mathrm{diag}(1,-1)\,T(\theta,\phi)$ differs from $T(\theta,\phi)$ only by output phases, which later settings can absorb.

At bar or cross states this fails. If all blocks are in the bar state, light in mode 1 stays there and acquires only the sum of its phases. At the settings the algorithm returns for the five-mode identity, the derivatives of $U$ with respect to the 25 settings span 9 directions (other choices of the free phases can give 13); for the Fourier example below they span 25. If every $\theta$ is known to lie between 0 and $\pi$, a correct matrix therefore confirms each setting in the second case, but not in the first.

A single wrong setting is visible in either case. It multiplies one path by $e^{i\epsilon}$, so the matrix changes by $e^{i\epsilon}-1$ times a rank-one matrix of unit norm. The Frobenius distance is $2|\sin(\epsilon/2)|$, or 0.09996 for 0.1 rad. At degenerate settings, several errors can cancel.

\section{Five modes in numbers}

Let $U_{jk}=e^{2\pi i(j-1)(k-1)/5}/\sqrt5$. The first pair is $a=0.4472$, $b=0.1382-0.4253i$. The moduli are equal, so $\theta=\pi/2=1.5708$ rad; $\arg b=-2\pi/5$, so $\phi=7\pi/5=4.3982$ rad.

The second step mixes rows 3 and 4, with $x=0.5941-0.0941i$ and $y=0.3312+0.1688i$. Their moduli are 0.6015 and 0.3717, so $\theta=2\arctan(1.618)=2.034$ rad, and $\phi=0.471+0.157=0.628$ rad. The other eight steps are listed in the numerical output.

The phase transfer starts with the last left block, on modes 4 and 5. There $\phi'=4.0349-4.1096=-0.0747$ rad, equivalent to 6.208 rad, which is the setting in column 2. The completed mesh has 10 blocks in 5 columns; the triangular one would have 7 columns.

Rebuilding the matrix from separate couplers and phase shifters gives a largest element error of $5.9\times10^{-16}$. For random unitaries, four at each size from 2 to 9 modes, it is $2.9\times10^{-15}$. Both are at the level of rounding.

\section{From phases to a silicon carbide chip}

Take 4H-SiC waveguides on insulator near the silicon-vacancy emission, with rough typical values: wavelength 920 nm, heater length 1 mm and effective thermo-optic coefficient $4\times10^{-5}\,\mathrm{K^{-1}}$ at 300 K. A full turn needs
\[
\Delta T=\frac{920\times10^{-9}\ \mathrm m}{(10^{-3}\ \mathrm m)(4\times10^{-5}\ \mathrm{K^{-1}})}\approx23\ \mathrm K,
\]
so the first block needs rises of about 6 K for $\theta$ and 16 K for $\phi$, if both phases are zero without heating.

Let $V$ be the matrix made by an imperfect chip, and measure its infidelity by $1-|\mathrm{Tr}(U^\dagger V)|^2/[N\,\mathrm{Tr}(V^\dagger V)]$, which ignores global phase and uniform loss. For independent phase errors $\epsilon_p$ of zero mean and variance $\sigma^2$, each acts on one path of unit trace. To second order, dropping cross terms that average to zero,
\[
\left|\frac{\mathrm{Tr}(U^\dagger V)}N\right|^2
=\left|1+\frac iN\sum_p\epsilon_p-\frac1{2N}\sum_p\epsilon_p^2\right|^2
\simeq1-\frac1N\sum_p\epsilon_p^2+\frac1{N^2}\Big(\sum_p\epsilon_p\Big)^2 .
\]
With $N^2$ settings the mean infidelity is $N\sigma^2-\sigma^2=(N-1)\sigma^2$. For $\sigma=0.01$ rad this is $4.0\times10^{-4}$; sampling gives $3.9\times10^{-4}$.

The other defects were computed one at a time, with the ideal settings held fixed. If every coupler sends 52\% of the power across instead of 50\%, the infidelity is $2.8\times10^{-3}$; if the two couplers of each block err in opposite senses (52\% and 48\%), it is $3.9\times10^{-3}$. A loss of 0.2 dB per block gives $2.0\times10^{-4}$, because some paths meet fewer blocks. If 1\% of each phase leaks to the corresponding heaters of neighbouring blocks in the same column, and likewise between neighbouring outputs, the infidelity is $3.5\times10^{-3}$.

Another error comes from using the 300 K thermo-optic coefficient over the whole heater range. Its size depends on how fast the coefficient rises with temperature, which is modelled here, not measured. In a rough Debye model (Debye temperature 1200 K), where the thermo-optic coefficient follows the heat capacity, a nominal full turn overshoots by about 0.28 rad. Uncorrected, this gives an infidelity of about 0.03 for the settings found above, the largest of the figures in this section. It is only an order of magnitude: Debye temperatures of 900 K and 1500 K give 0.01 and 0.05, adding a common phase to all outputs moves it between 0.025 and 0.05, and a coefficient rising by only 0.1\% per kelvin would give 0.002, below the coupler and crosstalk figures. Most of it is an error of slope: reducing all temperature rises by 3\% leaves about 0.004, close to the crosstalk figure. Within this model, a straight line refitted over the heater range removes most of the error, and the remaining bend of the heater curve matters less. The value 3\% belongs to the 1200 K model; on a real chip the slope has to be measured.

All these figures assume that the phases without heating are known. In a real chip they must be measured first. For a simple slab model (300 nm of SiC with index 2.6, in silica with index 1.45), a thickness difference of 1 nm between two arms, kept up along 1 mm, shifts their relative phase by about 7 rad if the electric field lies in the plane of the slab (TE), and by about 14 rad for the other polarization (TM). Calibration therefore starts with the offset of each phase and goes on to the slope of each heater.

The Debye model also says that a mesh held at 10 K beside a cold emitter would have to be heated to roughly 180 K for a full turn (160 to 200 K for Debye temperatures from 900 to 1500 K). With couplers still balanced at 10 K, and the phases without heating measured again at that temperature, the settings in radians would still hold, but this thermal way of applying them would be unsuitable for a circuit that must stay cold.

\section*{Calculated quantities}
\begin{verbatim}
modes N = 5, MZIs = 10, settings = 25
mesh depth = 5 columns, triangular = 7
nulling steps: pair of elements (dimensionless), angles in rad
1 right modes 1,2 nulls (5,1): 0.4472+0.0000i, 0.1382-0.4253i; theta 1.5708, phi 4.3982
2 left modes 3,4 nulls (4,1): 0.5941-0.0941i, 0.3312+0.1688i; theta 2.0344, phi 0.6283
3 left modes 4,5 nulls (5,2): -0.0273-0.3314i, 0.5635-0.2871i; theta 0.9680, phi 1.1819
4 right modes 3,4 nulls (5,3): -0.3248-0.3332i, 0.1083+0.7451i; theta 2.0344, phi 5.6549
5 right modes 2,3 nulls (4,2): -0.0091+0.7145i, -0.4278-0.0408i; theta 1.0830, phi 1.4885
6 right modes 1,2 nulls (3,1): -0.7047+0.0582i, -0.0278-0.4833i; theta 1.2006, phi 1.5460
7 left modes 1,2 nulls (2,1): 0.6632+0.2453i, -0.4382+0.5550i; theta 1.5708, phi 1.8850
8 left modes 2,3 nulls (3,2): 0.4811+0.1850i, 0.6781-0.5239i; theta 1.0830, phi 5.2584
9 left modes 3,4 nulls (4,3): -0.4854+0.2629i, -0.3600-0.7521i; theta 1.1696, phi 1.6207
10 left modes 4,5 nulls (5,4): -0.4296+0.1789i, -0.3522+0.8120i; theta 0.9680, phi 5.5162
phases of D (rad): 4.5954 1.4545 0.1384 4.0349 4.1096
final mesh: theta, phi in rad; their heater rises in K
column 1 modes 1,2: 1.5708, 4.3982; 5.75, 16.10
column 1 modes 3,4: 2.0344, 5.6549; 7.45, 20.70
column 2 modes 2,3: 1.0830, 1.4885; 3.96, 5.45
column 2 modes 4,5: 0.9680, 6.2084; 3.54, 22.73
column 3 modes 1,2: 1.2006, 1.5460; 4.39, 5.66
column 3 modes 3,4: 1.1696, 5.6546; 4.28, 20.70
column 4 modes 2,3: 1.0830, 0.3363; 3.96, 1.23
column 4 modes 4,5: 0.9680, 2.7390; 3.54, 10.03
column 5 modes 1,2: 1.5708, 0.3938; 5.75, 1.44
column 5 modes 3,4: 2.0344, 2.1852; 7.45, 8.00
output phases (rad): 3.8875 5.7724 1.4705 2.0988 2.1736
output heater rises (K): 14.23 21.13 5.38 7.68 7.96
largest rebuilt element error, example = 5.9e-16
largest rebuilt element error, random N=2..9 = 2.9e-15
largest recovered phase-factor error = 1.8e-15
matrix distance for one 0.1 rad error = 0.09996
Jacobian rank: example 25, identity 9
smallest Jacobian singular value, example = 0.1283
wavelength = 920 nm, heater = 1.0 mm
thermo-optic coefficient at 300 K = 4.0e-05 1/K
heater rise for a full turn = 23.0 K
coupler cross power = 0.52, delta = 0.0200 rad
infidelity from couplers = 2.84e-03
least bar amplitude: reachable 0.0400, needed 0.4653
greatest bar amplitude needed = 0.8507
phase error sigma = 0.01 rad: infidelity law 4.00e-04, sampled 3.94e-04
loss per MZI = 0.2 dB: input transmission 0.8235 to 0.8481
infidelity from uneven loss = 2.02e-04
crosstalk = 0.01: infidelity 3.46e-03
Debye temperature = 1200 K; full-turn phase error of the linear heater law = 0.276 rad
infidelity from uncorrected heater law = 2.60e-02
full turn starting at 10 K needs heating to 184 K
\end{verbatim}
